# Linear barrier lowering for an ion in a tilted sinusoidal potential

## Question

I am working on ion migration in a resistive-switching oxide and am stuck on this exercise:

> An ion of charge $+e$ sits in a sinusoidal potential with a 1 eV barrier and a 0.5 nm period. A field of 1 V/nm acts on it at 300 K. Show that linear barrier lowering overestimates the forward Boltzmann factor about 1.6 times.

The well is at $x=0$ and the top at $x=a/2=0.25$ nm. The field does work $0.25$ eV between them, so I get a forward barrier of $1-0.25=0.75$ eV. But that is the linear result, and I see no second number to compare it with.

I realise that the field shifts the well and the top a little. However, the energy is stationary at both points, so I would expect a small shift to change nothing. Where does a factor of 1.6 come from? Does the backward hop have the opposite error, so that the net drift comes out right? And does the factor carry over to the hop rate itself?

## Answer

Your stationarity argument removes the first-order effect of the shifts, but not the second-order one. That remainder is small compared with 1 eV. The Boltzmann factor, however, compares it with $kT$, which is about 0.026 eV.

**The tilted potential**

Let $E_b$ be the barrier without field, $a$ the period, $q=+e$ the charge, and $F>0$ the field that acts on the ion, pointing along $+x$. The potential energy is

$$U(x)=\frac{E_b}{2}\left[1-\cos\frac{2\pi x}{a}\right]-qFx .$$

The minus sign makes the energy fall in the direction of the force, so "forward" means towards $+x$. With energies in eV and lengths in nm, a field of 1 V/nm gives $qF=1$ eV/nm.

The well and the top of the tilted potential are where the slope vanishes:

$$U'(x)=\frac{\pi E_b}{a}\sin\frac{2\pi x}{a}-qF=0
\quad\Rightarrow\quad
\sin\frac{2\pi x}{a}=s,\qquad s=\frac{qFa}{\pi E_b}.$$

Here $s=0.5/\pi=0.159$. For $0<s<1$ there are two solutions per period. Write $\varphi=\arcsin s$; the phases $2\pi x/a$ are then $\varphi$ and $\pi-\varphi$. The second derivative,

$$U''(x)=\frac{2\pi^2E_b}{a^2}\cos\frac{2\pi x}{a},$$

is positive at the first and negative at the second. The well and the top are therefore at

$$x_w=\frac{a\varphi}{2\pi},\qquad x_t=\frac a2-\frac{a\varphi}{2\pi}.$$

In your case $x_w=0.0127$ nm and $x_t=0.2373$ nm. The two points have moved towards each other, and their separation is 0.2246 nm instead of 0.25 nm.

**The forward barrier**

The barrier is $\Delta_+=U(x_t)-U(x_w)$. Take the periodic part first. The cosine is $+\sqrt{1-s^2}$ at the well and $-\sqrt{1-s^2}$ at the top, so this part contributes

$$\frac{E_b}{2}\left[\left(1+\sqrt{1-s^2}\right)-\left(1-\sqrt{1-s^2}\right)\right]=E_b\sqrt{1-s^2}.$$

The field part contributes

$$-qF(x_t-x_w)=-qF\left(\frac a2-\frac{a\varphi}{\pi}\right)=-\frac{qFa}{2}+E_b\,s\varphi ,$$

where the last term uses $qFa/\pi=E_bs$. The sum is

$$\Delta_+=E_b\left[\sqrt{1-s^2}+s\arcsin s\right]-\frac{qFa}{2}.$$

The linear rule is $\Delta_{\rm lin}=E_b-qFa/2$. The difference between the two is the missing second number:

$$\delta=\Delta_+-\Delta_{\rm lin}=E_b\left[\sqrt{1-s^2}+s\arcsin s-1\right].$$

To find its sign and size, differentiate with respect to $s$:

$$\frac{d\delta}{ds}=E_b\left[-\frac{s}{\sqrt{1-s^2}}+\arcsin s+\frac{s}{\sqrt{1-s^2}}\right]=E_b\arcsin s .$$

This is positive for $0<s<1$, and $\delta=0$ at $s=0$, so $\delta>0$ as long as the well exists. Integrating $\arcsin s=s+s^3/6+\dots$ term by term gives

$$\delta=E_b\left(\frac{s^2}{2}+\frac{s^4}{24}+\dots\right).$$

For your numbers the quadratic term is 12.665 meV and the quartic term 0.027 meV, so $\delta=12.69$ meV. The forward barrier is 0.7627 eV, not 0.7500 eV.

**The factor 1.6**

The overestimate of the Boltzmann factor is

$$R=\frac{e^{-\Delta_{\rm lin}/kT}}{e^{-\Delta_+/kT}}=e^{\delta/kT}.$$

At 300 K, $kT=25.85$ meV, so

$$R=\exp\left(\frac{12.69}{25.85}\right)=e^{0.491}=1.63 .$$

The Boltzmann factors themselves are $2.515\times10^{-13}$ from the linear rule and $1.539\times10^{-13}$ from the true barrier of the model. Their quotient is again 1.63. An error of 1.7% relative to the true barrier has become an error of 63% relative to the true Boltzmann factor.

**Why stationarity did not save the linear rule**

Near the untilted well the energy is $\frac12\kappa u^2-qFu$, where $u$ is the displacement and $\kappa=2\pi^2E_b/a^2$ is the curvature. Its minimum is at $u=qF/\kappa$ and lies at $-(qF)^2/2\kappa$. The well has dropped.

Near the untilted top, apart from a constant, the energy is $-\frac12\kappa u^2-qFu$. Its maximum is at $u=-qF/\kappa$ and lies at $+(qF)^2/2\kappa$. The top has risen relative to the energy at the old position. Both changes increase the barrier, and together they give

$$\frac{(qF)^2}{\kappa}=\frac{q^2F^2a^2}{2\pi^2E_b}=\frac{E_bs^2}{2},$$

which is the quadratic term found above. Each end supplies half of it, about 6.3 meV.

The sign follows without any expansion. The true top is the highest point between neighbouring wells, so it cannot lie below the energy at $a/2$. The true well is the lowest point of its valley, so it cannot lie above the energy at $0$. Your 0.75 eV is the difference between two points that are no longer the extrema, and it can only be too small.

The lever arm gives another view. When $F$ changes, the energy of the top changes as

$$\frac{d}{dF}U(x_t)=U'(x_t)\frac{dx_t}{dF}-qx_t=-qx_t ,$$

because $U'(x_t)=0$. The same holds at the well, so

$$\frac{d\Delta_+}{dF}=-q(x_t-x_w).$$

Stationarity thus fixes the slope of the barrier at each field, but the lever arm in that slope shrinks as the field grows. The linear rule keeps it at $a/2$. At 1 V/nm the arm has lost $0.25-0.2246=0.0254$ nm. The loss grows nearly in proportion to $F$, so its average on the way up is half of this, 0.0127 nm. Multiplied by 1 eV/nm, that is 12.7 meV, the value of $\delta$.

**The backward hop does not compensate**

The top on the left is at $x_t-a$. The periodic part of the energy is the same there, and the field part is higher by $qFa$. Hence

$$\Delta_-=\Delta_++qFa=E_b+\frac{qFa}{2}+\delta .$$

The backward barrier is 1.2627 eV, while the linear rule gives 1.25 eV. The rule is too low by the same $\delta$ in both directions. With a common prefactor $\nu$, the net hop rate is

$$\nu\left(e^{-\Delta_+/kT}-e^{-\Delta_-/kT}\right)=2\nu\,e^{-E_b/kT}\,e^{-\delta/kT}\sinh\frac{qFa}{2kT}.$$

The familiar hyperbolic-sine law is this expression without $e^{-\delta/kT}$. The ratio of forward to backward hops, $e^{qFa/kT}$, is right in the linear rule, but the net drift is too large by the factor $R$.

**Low and high fields**

To leading order,

$$\ln R\simeq\frac{q^2F^2a^2}{2\pi^2E_b\,kT}.$$

The linear rule is therefore good when this quantity is much smaller than 1. It is not enough that $s$ is small. With $E_b$, $a$ and $T$ held fixed, $R$ is 1.13 at 0.5 V/nm, 1.63 at 1 V/nm and 7.2 at 2 V/nm. Doubling the field multiplies the exponent by about four.

At the other end, the well and the top merge at $s=1$, that is at

$$F_c=\frac{\pi E_b}{qa}=6.28\ \text{V/nm}.$$

The linear rule would remove the barrier at $2E_b/(qa)=4$ V/nm, where the barrier of the model still equals $\delta>0$. To see how it closes, substitute $qFa/2=\pi E_bs/2$ and $\arcsin s=\pi/2-\arccos s$:

$$\Delta_+=E_b\left[\sqrt{1-s^2}-s\arccos s\right].$$

Put $s=\cos\eta$ with small $\eta$. The bracket is $\sin\eta-\eta\cos\eta$. Expanded to third order it is $(\eta-\eta^3/6)-(\eta-\eta^3/2)=\eta^3/3$. Since $1-s\simeq\eta^2/2$,

$$\Delta_+\simeq\frac{2\sqrt2}{3}\,E_b\,(1-s)^{3/2}\qquad(s\to1).$$

The barrier closes with zero slope in $F$, because the lever arm goes to zero. Once $\Delta_+$ is no longer large compared with $kT$, separate thermally activated hops are no longer a valid description.

**From the Boltzmann factor to the rate**

A rate also has a prefactor, and the field changes it slightly. At both extrema the size of the curvature is $\kappa\sqrt{1-s^2}$.

In classical harmonic transition-state theory the forward rate is the attempt frequency times $e^{-\Delta_+/kT}$. The frequency varies as the square root of the well curvature, hence as $(1-s^2)^{1/4}=0.9936$. If the linear rule is used with the zero-field frequency, it overestimates the rate by $1.634/0.9936=1.64$.

For an ion of 63.5 u, the rough mass of copper, the zero-field attempt frequency is 1.743 THz. The mean waiting time for a forward hop is then 3.75 s with the true barrier and 2.28 s with the linear rule. Integrating the Boltzmann weight over the actual well, instead of its parabola, gives 3.78 s.

If friction is strong, the motion is diffusive, and the rate can be found without assuming a barrier formula. Let $p$ be the stationary periodic probability density, $D$ the free diffusion constant and $J$ the net number of hops per unit time. Then

$$J=-D\left(p'+\frac{U'}{kT}p\right)
\quad\Rightarrow\quad
J\,e^{U/kT}=-D\frac{d}{dx}\left(p\,e^{U/kT}\right).$$

Integrate from $x$ to $x+a$, using $p(x+a)=p(x)$ and $U(x+a)=U(x)-qFa$:

$$J\int_x^{x+a}e^{U(y)/kT}dy=D\,p(x)\,e^{U(x)/kT}\left(1-e^{-qFa/kT}\right).$$

Solve for $p(x)$ and require $\int_0^ap\,dx=1$. This gives

$$J=\frac{D\left(1-e^{-qFa/kT}\right)}{\displaystyle\int_0^a dx\int_x^{x+a}dy\;e^{[U(y)-U(x)]/kT}} .$$

The net rate is forward minus backward, and the backward rate is $e^{-qFa/kT}$ times the forward one. The forward rate $k_+$ is therefore $D$ divided by the double integral.

For a high barrier, the integrand is concentrated where $x$ is near the well and $y$ near the top. Each Gaussian integral gives $\sqrt{2\pi kT/(\kappa\sqrt{1-s^2})}$, so

$$k_+\simeq\frac{D\,\kappa\sqrt{1-s^2}}{2\pi kT}\,e^{-\Delta_+/kT}.$$

The prefactor now falls by $\sqrt{1-s^2}=0.9873$, and the expected overestimate is $1.634/0.9873=1.655$. As a test, I evaluated the full double integral with and without field. The zero-field rate times $e^{qFa/2kT}$ exceeds the rate in the field by a factor of 1.656. So "about 1.6" describes the Boltzmann factor, and the rate error is slightly larger in the two regimes treated here. Very weak friction, where the exchange of energy with the surroundings limits the rate, is a separate case with a different prefactor.

**How much depends on the sinusoid**

For a smooth potential symmetric about its well and its top, with zero-field curvature magnitudes $\kappa_w$ and $\kappa_t$, the parabola argument gives, to leading order in the field,

$$\delta\simeq\frac{(qF)^2}{2}\left(\frac1{\kappa_w}+\frac1{\kappa_t}\right).$$

The barrier height alone does not determine the error. For example, add $c\,[\cos(4\pi x/a)-1]$ with $c=0.03$ eV. This term vanishes at $0$ and $a/2$, so the zero-field barrier stays at 1 eV, but the well becomes flatter and the top sharper. At the same field and temperature $R$ rises from 1.63 to 1.68.

**Beside a real device**

As an example, take Cu$^+$ moving through amorphous SiO$_2$ in an electrochemical metallization cell. Your field is extreme for this oxide: 1 V/nm is 10 MV/cm, about the rough breakdown strength of good SiO$_2$. Real devices also break the assumption of one regular path with a known acting field. The following changes are made one at a time, with the other parameters fixed:

- **Local field.** If 1 V/nm is the average field in the oxide, the field on the ion may be larger. The Lorentz estimate with relative permittivity 3.9 multiplies it by $(3.9+2)/3=1.97$ at a site with highly symmetric surroundings, which an amorphous oxide does not guarantee. Applied uniformly along the path, this factor gives $R=6.8$, but it also makes the energy drop per period 0.98 eV. Along a periodic path that drop must equal the 0.5 eV set by the average field, so the field cannot be enhanced everywhere. Suppose instead that it varies as $F[1+0.97\cos(2\pi x/a)]$, which is 1.97 V/nm at the well and 0.03 V/nm at the top, with the correct average. The parabola argument then gives $\delta\simeq q^2(F_w^2+F_t^2)/2\kappa\approx24.5$ meV, where $F_w$ and $F_t$ are the fields at the well and the top, and $R\approx2.6$. The result depends on how the field is distributed along the path, and neither number is a prediction for the oxide.
- **Charge.** Only the product $qF$ enters. A doubly charged ion at 1 V/nm has the same $R=7.2$ as a singly charged one at 2 V/nm.
- **Disorder.** Barriers of 0.9 and 1.1 eV give $R=1.73$ and 1.56. The Boltzmann factor itself is far more sensitive: going from 1.0 to 0.9 eV raises it 45 times.
- **Heating.** At 600 K, $R$ falls to 1.28, while the true Boltzmann factor grows by $2.5\times10^6$. Heating thus makes the linear rule more accurate. But if the local temperature is only known to lie somewhere between 300 and 600 K, the rate is uncertain by far more than the error of the linear rule.
- **Polarizability.** If it differs by 1 Å$^3$ between well and top, the barrier shifts by 0.35 meV, which changes the Boltzmann factor by a little over 1%.
- **Quantum motion.** Quantized levels in a harmonic well and tunnelling through a parabolic top raise the 300 K rate by 0.6 to 0.7% for the copper mass.

The model thus supports "about 1.6" for the stated acting field and charge. It does not show that the same number holds for every oxide under an applied 10 MV/cm.

**A consequence for filament stability**

Suppose you measure hop rates near 1 V/nm and extrapolate $\ln(\text{rate})$ along a straight line to zero field, to judge how long ions stay in place without bias. Within this model, and ignoring the small change of prefactor, the line is the tangent to $\Delta_+(F)$. Its intercept is

$$\Delta_+-F\frac{d\Delta_+}{dF}=\Delta_++qF(x_t-x_w)=E_b\sqrt{1-s^2}.$$

With your numbers this is $0.7627+0.2246=0.9873$ eV, which is 12.7 meV below the actual 1 eV. The extrapolated zero-field waiting time is then too short by a factor of about $e^{12.7/25.85}\approx1.6$. The slope would also suggest a period of $2\times0.2246=0.449$ nm, 10% below the actual 0.5 nm. This concerns single hops. The lifetime of a filament also depends on how its atoms detach and on its shape, which the model does not contain.

The remaining digits are in the numerical output below.

## Numbers as computed

```
zero-field barrier: 1.00 eV
period: 0.50 nm
acting field: 1.00 V/nm = 10.0 MV/cm
temperature: 300 K; charge number: 1
kT: 0.025852 eV
reduced field s: 0.15915
well position: 0.01272 nm
top position: 0.23728 nm
well-to-top distance: 0.22456 nm
linear forward barrier: 0.75000 eV
true forward barrier: 0.76269 eV
true backward barrier: 1.26269 eV
excess over linear rule: 12.692 meV
quadratic term of excess: 12.665 meV
quartic term of excess: 0.0267 meV
excess / kT: 0.4910
linear Boltzmann factor: 2.515e-13
true Boltzmann factor: 1.539e-13
overestimate R: 1.634
R from quadratic term only: 1.632
R at 0.5 V/nm: 1.130
R at 2.0 V/nm: 7.219
field where linear barrier vanishes: 4.000 V/nm
field where true barrier vanishes: 6.283 V/nm
damped prefactor, field/no field: 0.9873
damped rate overestimate, quadrature: 1.656
attempt frequency, field/no field: 0.9936
ion mass (Cu, rough): 63.5 u
zero-field attempt frequency: 1.743 THz
waiting time, true barrier: 3.75 s
waiting time, linear rule: 2.28 s
waiting time, well integral: 3.78 s
relative permittivity (SiO2, rough): 3.9
Lorentz local-field factor: 1.967
R with Lorentz field: 6.76
R for charge number 2: 7.22
R at 600 K: 1.278
true Boltzmann gain, 300 to 600 K: 2.55e+06
R for 0.9 eV barrier: 1.726
R for 1.1 eV barrier: 1.562
true Boltzmann gain, 1.0 to 0.9 eV: 45.3
second-harmonic amplitude: 0.030 eV
R with second harmonic: 1.683
polarizability difference: 1.0 cubic angstrom
its barrier shift: 0.347 meV
its Boltzmann change factor: 1.0135
quantum rate factor: 1.0065
breakdown field (SiO2, rough): 10 MV/cm
field / breakdown field: 1.00
```
